# Appendix: Berry-curvature screening of nuclear charges in a magnetic field

## A.1 Premises and conventions

Consider $N$ electrons of mass $m$, charge $-e$ ($e>0$) and positions $\mathbf r_k$, together with nuclei of masses $M_I$, charges $Z_Ie$ and positions $\mathbf R_I$, collectively $R$. Units are SI. Repeated Cartesian indices $a,b,c$ are summed, $\partial_{Ia}=\partial/\partial R_{Ia}$, and brackets denote integration over the electrons. The premises are as follows.

1. The field $\mathbf B$ is static and uniform, with vector potential $\mathbf A(\mathbf r)=\tfrac12\mathbf B\times\mathbf r$.
2. The particles are nonrelativistic and spin-dependent terms are omitted. The electronic Hamiltonian is
$$H(R)=\sum_k\frac{\boldsymbol\pi_k^2}{2m}+V(r,R),\qquad \boldsymbol\pi_k=\mathbf p_k+e\mathbf A(\mathbf r_k).\tag{A1}$$
The potential $V$ includes the internuclear energy and, like the Coulomb interaction, is unchanged by a common translation or rotation of all particles.
3. The normalised eigenstate $\chi(R)$, of energy $E(R)$, is nondegenerate, separated from the rest of the spectrum and smooth in $R$. It decays fast enough for the matrix elements below to exist.
4. The molecular wave function is restricted to the Born–Oppenheimer form $\psi(R)\chi(r;R)$.

The Berry connection and its curvature are defined by

$$\mathcal A_{Ia}=i\hbar\langle\chi|\partial_{Ia}\chi\rangle,\qquad
\Omega_{Ia,Jb}=\partial_{Ia}\mathcal A_{Jb}-\partial_{Jb}\mathcal A_{Ia}=-2\hbar\,\mathrm{Im}\langle\partial_{Ia}\chi|\partial_{Jb}\chi\rangle .\tag{A2}$$

Normalisation makes $\langle\chi|\partial_{Ia}\chi\rangle$ imaginary, so the connection is real. An $R$-dependent phase of $\chi$ adds a gradient to the connection and leaves $\Omega$ unchanged. A gauge change of $\mathbf A$ multiplies $\chi$ by a phase factor independent of $R$, which affects neither quantity.

## A.2 Nuclear equation of motion

The kinetic momentum of nucleus $I$ is $\boldsymbol\Pi_I=-i\hbar\nabla_I-Z_Ie\mathbf A(\mathbf R_I)$. With the projector $P_\perp=1-|\chi\rangle\langle\chi|$, the product rule gives

$$\boldsymbol\Pi_I(\psi\chi)=\chi\,(\boldsymbol\Pi_I-\boldsymbol{\mathcal A}_I)\psi-i\hbar\,\psi\,P_\perp\nabla_I\chi .$$

The two terms are orthogonal in the electronic space, so their squared norms add in the kinetic energy. Varying the total energy with respect to $\psi$ yields the nuclear Hamiltonian

$$H_{\rm n}=\sum_I\frac{(\boldsymbol\Pi_I-\boldsymbol{\mathcal A}_I)^2}{2M_I}+U,\qquad
U=E+\sum_I\frac{\hbar^2}{2M_I}\|P_\perp\nabla_I\chi\|^2 .\tag{A3}$$

Its classical Lagrangian is

$$\mathcal L=\sum_I\Big\{\tfrac12M_I\dot{\mathbf R}_I^2+\big[Z_Ie\mathbf A(\mathbf R_I)+\boldsymbol{\mathcal A}_I\big]\cdot\dot{\mathbf R}_I\Big\}-U .\tag{A4}$$

Since $\partial_aA_b=\tfrac12\epsilon_{abc}B_c$, the Euler–Lagrange equations read

$$M_I\ddot R_{Ia}=-\partial_{Ia}U+\sum_J\big[Z_Ie\,\delta_{IJ}\,\epsilon_{abc}B_c+\Omega_{Ia,Jb}\big]\dot R_{Jb}.\tag{A5}$$

The first term in the bracket gives the Lorentz force on the bare nucleus. The second is the velocity-dependent force exerted by the electrons.

## A.3 Magnetic translations

Define the electronic pseudomomentum

$$\mathbf K=\sum_k\big[\mathbf p_k-e\mathbf A(\mathbf r_k)\big]=\sum_k\big[\boldsymbol\pi_k-e\mathbf B\times\mathbf r_k\big].\tag{A6}$$

For one electron, $[p_a,A_b]=-\tfrac12i\hbar\,\epsilon_{abc}B_c$ is antisymmetric in $a$ and $b$. Therefore

$$[p_a-eA_a,\;p_b+eA_b]=e[p_a,A_b]+e[p_b,A_a]=0,$$

$$[p_a-eA_a,\;p_b-eA_b]=-e[p_a,A_b]+e[p_b,A_a]=i\hbar e\,\epsilon_{abc}B_c .$$

Operators of different electrons commute, so summation over the electrons gives

$$[K_a,\pi_{kb}]=0,\qquad [K_a,K_b]=i\hbar Ne\,\epsilon_{abc}B_c .\tag{A7}$$

The unitary operator $T(\mathbf u)=\exp(-i\mathbf u\cdot\mathbf K/\hbar)$ is a magnetic translation. The operators $\mathbf u\cdot\mathbf p_k$ and $\mathbf u\cdot\mathbf A(\mathbf r_k)$ commute, and $\mathbf u\cdot\mathbf A(\mathbf r)=-\mathbf A(\mathbf u)\cdot\mathbf r$. Its action on a function $\Phi$ is thus a shift times a phase:

$$T(\mathbf u)\,\Phi(\{\mathbf r_k\})=\exp\Big[-\frac{ie}{\hbar}\mathbf A(\mathbf u)\cdot\sum_k\mathbf r_k\Big]\,\Phi(\{\mathbf r_k-\mathbf u\}).\tag{A8}$$

By (A7), $T$ commutes with the electronic kinetic energy. By (A8) and premise 2, it turns $V(r,R)$ into $V(r-\mathbf u,R)=V(r,R+\mathbf u)$, where $R+\mathbf u$ means that every nucleus is displaced by $\mathbf u$. Hence $TH(R)T^\dagger=H(R+\mathbf u)$. Nondegeneracy then requires

$$E(R+\mathbf u)=E(R),\qquad \chi(R+\mathbf u)=e^{i\theta(R,\mathbf u)}\,T(\mathbf u)\chi(R),\tag{A9}$$

with $\theta$ real and $\theta(R,0)=0$. The operator $T$ does not depend on $R$, and $P_\perp$ removes the derivative of the phase, so $\|P_\perp\nabla_I\chi\|$ is also unchanged by the displacement. It follows that $\sum_I\nabla_IU=0$.

Differentiating (A9) at $\mathbf u=0$ gives, with $D_a=\sum_I\partial_{Ia}$,

$$D_a\chi=-\frac{i}{\hbar}(K_a-\kappa_a)\chi,\qquad \kappa_a=\hbar\,\frac{\partial\theta}{\partial u_a}\Big|_{\mathbf u=0}.\tag{A10}$$

## A.4 The sum rule

Sum (A2) over both nuclear labels and insert (A10):

$$\sum_{I,J}\Omega_{Ia,Jb}=-2\hbar\,\mathrm{Im}\langle D_a\chi|D_b\chi\rangle=-\frac2\hbar\,\mathrm{Im}\big\langle(K_a-\kappa_a)(K_b-\kappa_b)\big\rangle .$$

For Hermitian operators $X$ and $Y$, $\mathrm{Im}\langle XY\rangle=\langle[X,Y]\rangle/2i$. The real numbers $\kappa_a$ drop out of the commutator, and (A7) gives

$$\boxed{\;\sum_{I,J}\Omega_{Ia,Jb}=-Ne\,\epsilon_{abc}B_c\;}\tag{A11}$$

This result rests on premises 1–3. It holds at every geometry and field strength at which they are met, whatever the interaction between the electrons.

Now let all nuclei have the same velocity $\mathbf v$, and sum (A5) over $I$. The potential forces cancel, and (A11) leaves

$$\sum_IM_I\ddot{\mathbf R}_I=\Big(\sum_IZ_I-N\Big)e\;\mathbf v\times\mathbf B .\tag{A12}$$

The rigidly translating system feels the Lorentz force of its net charge. For a neutral system the curvature cancels the total force on the bare nuclei.

The force on an individual nucleus follows from summing over one label. Using (A10) and $\mathrm{Re}\langle\partial_{Ia}\chi|\chi\rangle=0$,

$$\sum_J\Omega_{Ia,Jb}=2\,\mathrm{Re}\langle\partial_{Ia}\chi|K_b\chi\rangle=\partial_{Ia}\langle K_b\rangle .$$

Because $\boldsymbol\pi_k=(im/\hbar)[H,\mathbf r_k]$, its expectation value in the bound eigenstate vanishes. Equation (A6) then gives $\langle\mathbf K\rangle=\mathbf B\times\mathbf d_{\rm e}$, where $\mathbf d_{\rm e}=-e\sum_k\langle\mathbf r_k\rangle$. In rigid translation the velocity-dependent force on nucleus $I$ is therefore

$$\mathbf F_I=\nabla_I\big[\mathbf d\cdot(\mathbf v\times\mathbf B)\big],\qquad \mathbf d=\mathbf d_{\rm e}+e\sum_IZ_I\mathbf R_I .\tag{A13}$$

The screened charge of each nucleus is the tensor of derivatives of the total dipole moment with respect to its position.

## A.5 Rotational g factor

Let $\mathbf B=B\hat{\mathbf z}$, and constrain the nuclear frame to rotate rigidly by an angle $\phi$ about the $z$ axis, which passes through its centre of mass. Write $\boldsymbol\rho_I$ for the part of $\mathbf R_I$ perpendicular to the axis and $\Theta=\sum_IM_I\rho_I^2$ for the moment of inertia.

The electronic angular momentum $L_z=\sum_k(\mathbf r_k\times\mathbf p_k)_z$ commutes with the kinetic term of (A1). The argument of Section A.3, applied to rotations, shows that $U$ is independent of $\phi$ and that one may choose $\chi(\phi)=e^{-i\phi L_z/\hbar}\chi(0)$. This choice is single-valued because $L_z/\hbar$ has integer eigenvalues. Its connection is $\mathcal A_\phi=i\hbar\langle\chi|\partial_\phi\chi\rangle=\langle L_z\rangle$, and the Berry phase per revolution is $\gamma=2\pi\mathcal A_\phi/\hbar$.

Apart from a constant, (A4) becomes $\tfrac12\Theta\dot\phi^2+\Lambda\dot\phi$. Quantising this rotor gives the levels

$$\varepsilon_\nu=\frac{(\hbar\nu-\Lambda)^2}{2\Theta},\qquad \Lambda=\frac{eB}{2}\sum_IZ_I\rho_I^2+\mathcal A_\phi ,\tag{A14}$$

with integer $\nu$. The g factor for this axis is defined by writing the term linear in $B$ as $-g\mu_{\rm N}B\nu$, where $\mu_{\rm N}=e\hbar/2m_{\rm p}$ and $m_{\rm p}$ is the proton mass. Thus

$$g=\frac{2m_{\rm p}}{e\Theta}\lim_{B\to0}\frac{\Lambda}{B}.\tag{A15}$$

Suppose that premise 3 holds down to $B=0$, where $\chi$ becomes the ground state $|0\rangle$ among field-free states $|n\rangle$ of energies $E_n$. This state can be chosen real, so $\langle0|L_z|0\rangle=0$. The term of (A1) linear in $B$ is $eBL_z/2m$, and first-order perturbation theory gives

$$\mathcal A_\phi=-\frac{eB}{m}S,\qquad S=\sum_{n\ne0}\frac{|\langle n|L_z|0\rangle|^2}{E_n-E_0},\qquad
g=\frac{m_{\rm p}}{\Theta}\Big(\sum_IZ_I\rho_I^2-\frac{2S}{m}\Big).\tag{A16}$$

Since $S\ge0$, the electronic contribution opposes the nuclear one.

## A.6 Illustration: a model of CH₄

Assume distinguishable, noninteracting electrons, each bound in an isotropic well $\tfrac12m\omega_0^2|\mathbf r_k-\mathbf s_k|^2$. The centres are $\mathbf s_k=\sum_Iw_{kI}\mathbf R_I$, with constant weights obeying $\sum_Iw_{kI}=1$. A function of the internuclear distances fixes the equilibrium geometry. This potential satisfies premise 2, and no step above used exchange symmetry.

In the field, the ground state of a well at the origin is a real Gaussian $\varphi_0$, even and symmetric about the field axis. By (A8), the ground state of a well at $\mathbf s$ is

$$\varphi_{\mathbf s}=e^{-ie\mathbf A(\mathbf s)\cdot\mathbf r/\hbar}\,\varphi_0(\mathbf r-\mathbf s).$$

The real factor contributes nothing to the connection. The phase gives $i\hbar\langle\varphi_{\mathbf s}|\nabla_{\mathbf s}\varphi_{\mathbf s}\rangle=-e\mathbf A(\langle\mathbf r\rangle)=-e\mathbf A(\mathbf s)$. The chain rule then yields

$$\boldsymbol{\mathcal A}_I=-e\sum_JQ_{IJ}\mathbf A(\mathbf R_J),\qquad
\Omega_{Ia,Jb}=-e\,Q_{IJ}\,\epsilon_{abc}B_c,\qquad Q_{IJ}=\sum_kw_{kI}w_{kJ}.\tag{A17}$$

The condition on the weights gives $\sum_{I,J}Q_{IJ}=N$, in agreement with (A11). In rigid translation, nucleus $I$ feels the force $q_Ie\,\mathbf v\times\mathbf B$, with $q_I=Z_I-\sum_JQ_{IJ}$.

Rotating $\varphi_{\mathbf s}$ about the field axis gives the same function with $\mathbf s$ rotated, so its phase convention is that of Section A.5. Hence $\mathcal A_\phi=\sum_I\boldsymbol{\mathcal A}_I\cdot(\hat{\mathbf z}\times\mathbf R_I)=-\tfrac12eB\sum_{I,J}Q_{IJ}\,\boldsymbol\rho_I\cdot\boldsymbol\rho_J$, and (A15) becomes

$$g=\frac{m_{\rm p}}{\Theta}\sum_{I,J}\big(Z_I\delta_{IJ}-Q_{IJ}\big)\,\boldsymbol\rho_I\cdot\boldsymbol\rho_J .\tag{A18}$$

Neutrality makes the plain sum of $Z_I\delta_{IJ}-Q_{IJ}$ vanish, whereas $g$ weights the same matrix with $\boldsymbol\rho_I\cdot\boldsymbol\rho_J$.

For CH₄, place four protons on a regular tetrahedron at distance $\ell$ from a carbon nucleus with $Z=6$. Centre two electrons on the carbon and two on each bond at $(1-f)\mathbf R_{\rm C}+f\mathbf R_{\rm H}$. Elements of $Q$ between different protons vanish, and the others are

$$Q_{\rm CC}=2+8(1-f)^2,\qquad Q_{\rm CH}=2f(1-f),\qquad Q_{\rm HH}=2f^2 .$$

The screened charges are $q_{\rm H}=1-2f$ and $q_{\rm C}=8f-4$. The carbon lies on the rotation axis. Tetrahedral symmetry gives $\sum_{\rm H}R_{{\rm H}a}R_{{\rm H}b}=\tfrac43\ell^2\delta_{ab}$, so $\sum_{\rm H}\rho_{\rm H}^2=\tfrac83\ell^2$ and $\Theta=\tfrac83m_{\rm p}\ell^2$ for any orientation. Consequently

$$g=1-2f^2,\qquad \gamma=-\frac{16\pi}{3}\,\frac{f^2eB\ell^2}{\hbar},\tag{A19}$$

both independent of $\omega_0$.

With the assumed parameters $f$ = 0.6 and $\ell$ = 1.1 Å, in a field of 1 T, the model gives the following values.

| Quantity | Model value |
|---|---|
| $Q_{\rm CC}$ | 3.28 |
| $Q_{\rm CH}$ | 0.480 |
| $Q_{\rm HH}$ | 0.720 |
| $Q_{\rm CC}+8Q_{\rm CH}+4Q_{\rm HH}$ | 10 |
| $q_{\rm C}$ | 0.800 |
| $q_{\rm H}$ | −0.200 |
| Berry phase per revolution, $\gamma$ | −1.11 × 10⁻⁴ rad |
| Rotational g factor | 0.280 |
| Splitting $(\varepsilon_{-1}-\varepsilon_{1})/h=2g\mu_{\rm N}B/h$ | 4.27 MHz |

In translation the ten electrons cancel the total Lorentz force on the nuclei, since $q_{\rm C}+4q_{\rm H}=0$. In rotation they cancel 72% of the nuclear contribution, lowering the model's g factor from the bare-proton value 1 to 0.28.